# Powell Symmetric Broyden, Bofill and BFGS Hessian Updates in Saddle Searches: test program

```python
"""
Hessian updates for saddle searches.
B: symmetric model Hessian; s: step; y: gradient change; r = y - B s.
Results under test:
  PSB is the symmetric change of least Frobenius norm with (B + change) s = y.
  Bofill = phi*SR1 + (1-phi)*PSB, phi = cos^2(r, s), has no pole at r.s = 0.
  BFGS changes the number of negative eigenvalues exactly when s.B.s and y.s
  have opposite signs, and its change diverges when s.B.s tends to zero
  while B s and y.s stay away from zero.
  PSB never increases the spectral error against a Hessian H with H s = y.
"""
from fractions import Fraction
from math import prod

import numpy as np
from numpy.linalg import norm, eigvalsh
from scipy.constants import physical_constants

rng = np.random.default_rng(12)
METHODS = ("BFGS", "SR1", "PSB", "Bofill")


def psb(s, r):
    ss = s @ s
    return ((np.outer(r, s) + np.outer(s, r)) / ss
            - (r @ s) * np.outer(s, s) / ss**2)


def sr1(s, r):
    return np.outer(r, r) / (r @ s)


def bofill(s, r):
    # The SR1 denominator is cancelled analytically against the weight.
    ss, rr, rs = s @ s, r @ r, r @ s
    phi = rs**2 / (rr * ss)
    return rs * np.outer(r, r) / (rr * ss) + (1 - phi) * psb(s, r)


def bfgs(B, s, y):
    Bs = B @ s
    return np.outer(y, y) / (y @ s) - np.outer(Bs, Bs) / (s @ Bs)


def updated(method, B, s, y):
    r = y - B @ s
    if norm(r) < 1e-13 * norm(s):   # only rounding noise is left to correct
        return B.copy()
    if method == "BFGS":
        return B + bfgs(B, s, y)
    return B + {"SR1": sr1, "PSB": psb, "Bofill": bofill}[method](s, r)


def negatives(matrix):
    return int(np.sum(eigvalsh(matrix) < 0))


def random_symmetric(n):
    a = rng.normal(size=(n, n))
    return (a + a.T) / 2


# Least change: minimum-norm solution in an orthonormal symmetric basis.
n = 4
basis = []
for i in range(n):
    for j in range(i, n):
        element = np.zeros((n, n))
        element[i, j] = element[j, i] = 1.0 if i == j else 1 / np.sqrt(2)
        basis.append(element)
s, r = rng.normal(size=n), rng.normal(size=n)
constraint = np.column_stack([element @ s for element in basis])
coefficients = np.linalg.pinv(constraint) @ r
least = sum(q * element for q, element in zip(coefficients, basis))
least_deviation = np.max(np.abs(least - psb(s, r)))
assert least_deviation < 1e-11

# Alternating Broyden corrections and symmetrizations.
X, residuals = np.zeros((n, n)), []
for _ in range(60):
    residual = r - X @ s
    residuals.append(norm(residual))
    X = X + np.outer(residual, s) / (s @ s)
    X = (X + X.T) / 2
halving = residuals[6] / residuals[5]
assert np.allclose(X, psb(s, r), atol=1e-11)
assert abs(halving - 0.5) < 1e-9

# Size and geometry of the changes, and one-step error bounds.
bofill_factor = 1 + 2 / (3 * np.sqrt(3))
largest_growth = 0.0
for _ in range(1000):
    E, s = random_symmetric(4), rng.normal(size=4)
    r = E @ s
    rho, c = norm(r) / norm(s), (r @ s) / (norm(r) * norm(s))
    mixed = c**2 * sr1(s, r) + (1 - c**2) * psb(s, r)
    assert np.allclose(mixed, bofill(s, r), rtol=1e-8, atol=1e-10)
    u = r - s * (r @ s) / (s @ s)
    u /= norm(u)
    assert np.allclose(mixed - psb(s, r),
                       rho * c * (1 - c**2) * np.outer(u, u), atol=1e-9)
    assert np.isclose(norm(sr1(s, r)), rho / abs(c), rtol=1e-8)
    assert np.isclose(norm(psb(s, r))**2, rho**2 * (2 - c**2))
    assert np.isclose(norm(mixed)**2, rho**2 * (2 - 2*c**4 + c**6))
    before = norm(E, 2)
    assert norm(E - psb(s, r), 2) <= before + 1e-10
    growth = norm(E - mixed, 2) / before
    assert growth <= bofill_factor + 1e-10
    largest_growth = max(largest_growth, growth)

# Ordering of the remaining errors when the initial error is nonnegative.
for _ in range(300):
    a, s = rng.normal(size=(4, 4)), rng.normal(size=4)
    E = a @ a.T
    r = E @ s
    e_sr1, e_bof, e_psb = E - sr1(s, r), E - bofill(s, r), E - psb(s, r)
    for difference in (e_sr1, e_bof - e_sr1, e_psb - e_bof):
        assert eigvalsh(difference)[0] > -1e-8

# An indefinite error that Bofill's update makes larger.
E_bad = 0.01 * np.array([[1.0, 1.0], [1.0, -10.0]])
s_bad = np.array([1.0, 0.0])
bad_before = norm(E_bad, 2)
bad_after = norm(E_bad - bofill(s_bad, E_bad @ s_bad), 2)
assert bad_after > bad_before


# BFGS inertia and determinant in exact rational arithmetic. Nearly zero
# denominators create large entries whose cancellation would spoil floats.
def random_fractions(*shape):
    integers = rng.integers(-10**6, 10**6, size=shape)
    values = [Fraction(int(value)) for value in integers.ravel()]
    return np.array(values, dtype=object).reshape(shape)


def exact_pivots(matrix):
    # Symmetric elimination is a congruence: pivot signs give the inertia,
    # and the product of the pivots is the determinant.
    work, pivots = matrix, []
    while True:
        pivot = work[0, 0]
        pivots.append(pivot)
        if len(work) == 1:
            return pivots
        work = work[1:, 1:] - np.outer(work[1:, 0], work[0, 1:]) / pivot


exact_cases, inertia_changes = 500, 0
for _ in range(exact_cases):
    square = random_fractions(5, 5)
    B, s, y = square + square.T, random_fractions(5), random_fractions(5)
    old_pivots = exact_pivots(B)
    new_pivots = exact_pivots(B + bfgs(B, s, y))
    old_count = sum(p < 0 for p in old_pivots)
    new_count = sum(p < 0 for p in new_pivots)
    old_curvature, new_curvature = s @ (B @ s), y @ s
    assert new_count == old_count - (old_curvature < 0) + (new_curvature < 0)
    assert prod(new_pivots) == prod(old_pivots) * new_curvature / old_curvature
    inertia_changes += int(new_count != old_count)
assert 0 < inertia_changes < exact_cases

# One worked update.
H = np.diag([-0.10, 0.30])
B0 = np.diag([-0.15, 0.29])
s = np.array([0.16, 0.10])
y = H @ s
r = y - B0 @ s
phi = (r @ s)**2 / ((r @ r) * (s @ s))
results = {m: updated(m, B0, s, y) for m in METHODS}
assert s @ B0 @ s < 0 < y @ s
assert negatives(results["BFGS"]) == 0
assert all(negatives(results[m]) == 1 for m in METHODS[1:])
assert all(np.allclose(results[m] @ s, y) for m in METHODS)

print("WORKED UPDATE (hartree/bohr^2 unless stated)")
print("True H diagonal:", np.diag(H))
print("Guess B diagonal:", np.diag(B0))
print("Step s (bohr):", s)
print("Gradient change y (hartree/bohr):", np.round(y, 6))
print("Residual r (hartree/bohr):", np.round(r, 6))
print(f"s.B.s (hartree): {s @ B0 @ s:.6f}")
print(f"y.s (hartree): {y @ s:.6f}")
print(f"Bofill weight phi (no unit): {phi:.4f}")
for m in METHODS:
    low, high = eigvalsh(results[m])
    print(f"{m} eigenvalues: {low:.5f}, {high:.5f}")
for m in METHODS:
    print(f"{m} Frobenius error: {norm(H - results[m]):.5f}")
hartree_ev = physical_constants["Hartree energy in eV"][0]
bohr_angstrom = physical_constants["Bohr radius"][0] * 1e10
low_ev = eigvalsh(results["Bofill"])[0] * hartree_ev / bohr_angstrom**2
print(f"Bofill lowest eigenvalue (eV/angstrom^2): {low_ev:.3f}")

# Approach to the direction along which the guess has zero curvature.
null_angle = np.arctan(np.sqrt(-B0[0, 0] / B0[1, 1]))
print("CHANGE NEAR NULL DIRECTION (hartree/bohr^2)")
print(f"Null angle (degree): {np.degrees(null_angle):.3f}")
bfgs_sizes = []
for offset in (1e-2, 1e-3, 1e-4):
    angle = null_angle + offset
    step = 0.1 * np.array([np.cos(angle), np.sin(angle)])
    change = {m: norm(updated(m, B0, step, H @ step) - B0)
              for m in ("BFGS", "PSB", "Bofill")}
    bfgs_sizes.append(change["BFGS"])
    residual_ratio = norm((H - B0) @ step) / norm(step)
    assert change["PSB"] <= np.sqrt(2) * residual_ratio + 1e-12
    assert change["Bofill"] <= np.sqrt(2) * residual_ratio + 1e-12
    print(f"Offset {offset:.0e} rad: BFGS {change['BFGS']:.3f}, "
          f"PSB {change['PSB']:.4f}, Bofill {change['Bofill']:.4f}")
assert abs(bfgs_sizes[2] / bfgs_sizes[1] - 10) < 0.3

# Repeated updates on a quadratic surface, identical steps for all methods.
H3 = np.diag([-0.10, 0.10, 0.30])
sequences, updates, initial_error = 1000, 12, 0.05
lost = dict.fromkeys(METHODS, 0)
errors_after_three = {m: [] for m in METHODS}
for _ in range(sequences):
    E = random_symmetric(3)
    E *= initial_error / norm(E, 2)
    steps = rng.normal(size=(updates, 3))
    for m in METHODS:
        B, wrong = H3 - E, False
        for index, s in enumerate(steps):
            B = updated(m, B, s, H3 @ s)
            wrong = wrong or negatives(B) != 1
            if index == 2:
                errors_after_three[m].append(norm(H3 - B))
        lost[m] += wrong
assert lost["PSB"] == 0
assert lost["BFGS"] > lost["Bofill"]
assert np.percentile(errors_after_three["SR1"], 90) < 1e-10
print("RANDOM SEQUENCES ON A QUADRATIC SURFACE")
print("True eigenvalues (hartree/bohr^2):", np.diag(H3))
print(f"Initial spectral error (hartree/bohr^2): {initial_error:.2f}")
print(f"Sequences: {sequences}; updates in each: {updates}")
for m in METHODS:
    print(f"{m}: sequences with wrong count {lost[m]}; median error "
          f"after 3 updates {np.median(errors_after_three[m]):.2e} "
          "hartree/bohr^2")

# Double well: -a x^2/2 + b x^4/4 + k (z - q x^2)^2/2, saddle at the origin.
a, b, k, q = 0.10, 0.10, 0.30, 0.20


def gradient(point):
    x, z = point
    d = z - q * x**2
    return np.array([-a*x + b*x**3 - 2*q*k*x*d, k*d])


def hessian(point):
    x, z = point
    d = z - q * x**2
    xx = -a + 3*b*x**2 - 2*q*k*d + 4*q**2*k*x**2
    return np.array([[xx, -2*q*k*x], [-2*q*k*x, k]])


nodes, weights = np.polynomial.legendre.leggauss(3)


def search(method, start):
    point, B, wrong = np.array(start), B0.copy(), False
    g = gradient(point)
    for iteration in range(1, 101):
        step = -np.linalg.solve(B, g)
        if norm(step) < 1e-12:      # stalled before convergence: a failure
            break
        step *= min(1.0, 0.3 / norm(step))
        new_g = gradient(point + step)
        change = new_g - g
        new_B = updated(method, B, step, change)
        if method == "PSB":
            mean = sum(w / 2 * hessian(point + (t + 1) / 2 * step)
                       for t, w in zip(nodes, weights))
            assert norm(change - mean @ step) < 1e-8 * norm(step)
            assert norm(mean - new_B, 2) <= norm(mean - B, 2) + 1e-7
        point, g, B = point + step, new_g, new_B
        wrong = wrong or negatives(B) != 1
        if norm(g) < 1e-6:
            break
    reached = norm(g) < 1e-6 and norm(point) < 1e-3
    return reached, wrong, iteration


starts = [(x, z) for x in np.linspace(0.05, 0.40, 16)
          for z in np.linspace(-0.30, 0.30, 16)]
print("SEARCHES ON THE DOUBLE WELL")
print(f"a, k (hartree/bohr^2): {a:.2f}, {k:.2f}")
print(f"b (hartree/bohr^4): {b:.2f}; q (1/bohr): {q:.2f}")
print("Start ranges (bohr): x 0.05 to 0.40, z -0.30 to 0.30")
print(f"Starts: {len(starts)}; step cap 0.3 bohr; at most 100 steps")
for m in METHODS:
    outcomes = [search(m, start) for start in starts]
    successful = [o[2] for o in outcomes if o[0]]
    median = np.median(successful) if successful else float("nan")
    print(f"{m}: at saddle {len(successful)}; wrong count in "
          f"{sum(o[1] for o in outcomes)} runs; median steps {median:.1f}")

print("GENERAL CHECKS")
print(f"PSB minus numerical least change, max: {least_deviation:.1e}")
print(f"Residual ratio of alternating corrections: {halving:.6f}")
print(f"Bofill error-growth bound (no unit): {bofill_factor:.4f}")
print(f"Largest growth in random tests (no unit): {largest_growth:.4f}")
print(f"Indefinite error before, after Bofill (hartree/bohr^2): "
      f"{bad_before:.4f}, {bad_after:.4f}")
print(f"BFGS count changes in {exact_cases} exact random updates: "
      f"{inertia_changes}")
print("all good")
```

Running it gives:

```
WORKED UPDATE (hartree/bohr^2 unless stated)
True H diagonal: [-0.1  0.3]
Guess B diagonal: [-0.15  0.29]
Step s (bohr): [0.16 0.1 ]
Gradient change y (hartree/bohr): [-0.016  0.03 ]
Residual r (hartree/bohr): [0.008 0.001]
s.B.s (hartree): -0.000940
y.s (hartree): 0.000440
Bofill weight phi (no unit): 0.8230
BFGS eigenvalues: 0.00477, 4.26995
SR1 eigenvalues: -0.10371, 0.29081
PSB eigenvalues: -0.10620, 0.28496
Bofill eigenvalues: -0.10414, 0.28977
BFGS Frobenius error: 4.07472
SR1 Frobenius error: 0.01290
PSB Frobenius error: 0.02124
Bofill Frobenius error: 0.01437
Bofill lowest eigenvalue (eV/angstrom^2): -10.120
CHANGE NEAR NULL DIRECTION (hartree/bohr^2)
Null angle (degree): 35.723
Offset 1e-02 rad: BFGS 9.623, PSB 0.0450, Bofill 0.0457
Offset 1e-03 rad: BFGS 103.408, PSB 0.0452, Bofill 0.0458
Offset 1e-04 rad: BFGS 1041.950, PSB 0.0452, Bofill 0.0458
RANDOM SEQUENCES ON A QUADRATIC SURFACE
True eigenvalues (hartree/bohr^2): [-0.1  0.1  0.3]
Initial spectral error (hartree/bohr^2): 0.05
Sequences: 1000; updates in each: 12
BFGS: sequences with wrong count 765; median error after 3 updates 1.41e-01 hartree/bohr^2
SR1: sequences with wrong count 72; median error after 3 updates 8.46e-17 hartree/bohr^2
PSB: sequences with wrong count 0; median error after 3 updates 1.58e-02 hartree/bohr^2
Bofill: sequences with wrong count 0; median error after 3 updates 1.14e-02 hartree/bohr^2
SEARCHES ON THE DOUBLE WELL
a, k (hartree/bohr^2): 0.10, 0.30
b (hartree/bohr^4): 0.10; q (1/bohr): 0.20
Start ranges (bohr): x 0.05 to 0.40, z -0.30 to 0.30
Starts: 256; step cap 0.3 bohr; at most 100 steps
BFGS: at saddle 190; wrong count in 155 runs; median steps 11.0
SR1: at saddle 256; wrong count in 8 runs; median steps 5.0
PSB: at saddle 256; wrong count in 0 runs; median steps 5.0
Bofill: at saddle 256; wrong count in 0 runs; median steps 5.0
GENERAL CHECKS
PSB minus numerical least change, max: 6.7e-16
Residual ratio of alternating corrections: 0.500000
Bofill error-growth bound (no unit): 1.3849
Largest growth in random tests (no unit): 1.0838
Indefinite error before, after Bofill (hartree/bohr^2): 0.1009, 0.1050
BFGS count changes in 500 exact random updates: 235
all good
```
